**Static permittivity from the absorption spectrum**

For a linear, causal, stable and nonconducting dielectric, ε(0) = 1 + (2/π)∫₀^∞ Im ε(ω)/ω dω, where ε is the relative permittivity and ω the angular frequency. The program asserts this law for a kernel that is not an oscillator, and for damped oscillators from weak damping to overdamping. It also asserts that the law fails for a kernel that acts before the field, and that a Drude conductor needs its dc conductivity term subtracted. In a model of LiF with rough typical parameters, the absorption integral gives a lattice part of 6.944 and an electronic part of 0.900, so ε(0) = 8.844. The lattice part agrees with the polarization found by solving the ionic equation of motion in a constant field. The output also sizes several neglected effects; the largest of these changes of ε(0) is +0.21, for warming by 100 K.

## Check in Python

```python
"""Static permittivity from absorption, for a causal nonconducting dielectric:
    eps(0) = 1 + (2/pi) * integral_0^inf Im eps(w) / w dw
eps: relative permittivity, w: angular frequency (or photon energy, since
dw/w has no unit). Time factor exp(-i w t), so absorption has Im eps > 0.
A damped oscillator has strength S, resonance E0 and damping G:
    chi(E) = S E0^2 / (E0^2 - E^2 - i G E)
The example is a model of LiF with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import sici


def oscillator(energy, strength, resonance, damping):
    return strength * resonance**2 / (
        resonance**2 - energy**2 - 1j * damping * energy)


def integrate(function, edges, to_infinity=False):
    """Piecewise quadrature; the infinite tail uses the variable 1/x."""
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        total += quad(function, low, high, epsabs=0, epsrel=1e-9,
                      limit=300)[0]
    if to_infinity:
        total += quad(lambda u: function(1 / u) / u**2, 0, 1 / edges[-1],
                      epsabs=0, epsrel=1e-9, limit=300)[0]
    return total


def band_edges(resonance):
    return [resonance * x for x in (0, 0.5, 0.9, 1, 1.1, 1.5, 3, 10)]


def static_part(chi, edges, to_infinity=False):
    return 2 / np.pi * integrate(lambda x: chi(x).imag / x, edges,
                                 to_infinity)


# --- The sine integral approaches pi/2 at least as fast as 1/X
upper_limits = np.linspace(0.5, 200, 2000)
assert np.all(np.abs(sici(upper_limits)[0] - np.pi / 2) < 1 / upper_limits)

# --- General law on a kernel that is not an oscillator, and its failure
# when the same kernel starts before the field acts
nodes, weights = np.polynomial.legendre.leggauss(700)


def kernel_test(advance):
    def kernel(t):
        return (t + advance) * np.exp(-(t + advance)**2)
    t_end, w_end = 7.0, 60.0
    half = (t_end + advance) / 2
    t = -advance + half * (nodes + 1)
    w = w_end / 2 * (nodes + 1)
    im_chi = np.sin(np.outer(w, t)) @ (kernel(t) * weights * half)
    spectral = 2 / np.pi * np.sum(im_chi / w * weights) * w_end / 2
    after = quad(kernel, 0, t_end)[0]
    before = quad(kernel, -advance, 0)[0] if advance > 0 else 0.0
    return spectral, after + before, after - before


causal_spectral, causal_static, _ = kernel_test(0.0)
advanced_spectral, advanced_static, advanced_signed = kernel_test(0.5)
assert abs(causal_spectral - causal_static) < 1e-7
# the finite upper frequency leaves an error of order 1e-5
assert abs(advanced_spectral - advanced_signed) < 1e-4
assert abs(advanced_spectral - advanced_static) > 0.1

# --- Oscillator: time kernel against frequency formula
S_t, E_t, G_t = 2.0, 1.0, 0.3
ringing = np.sqrt(E_t**2 - G_t**2 / 4)


def ring_kernel(t):
    return (S_t * E_t**2 * np.exp(-G_t * t / 2)
            * np.sin(ringing * t) / ringing)


for w_test in (0.0, 0.7, 1.5):
    real = quad(lambda t: ring_kernel(t) * np.cos(w_test * t), 0, 200,
                limit=1000)[0]
    imag = quad(lambda t: ring_kernel(t) * np.sin(w_test * t), 0, 200,
                limit=1000)[0]
    assert abs(real + 1j * imag
               - oscillator(w_test, S_t, E_t, G_t)) < 1e-6

# --- Both oscillator integrals hold for any damping, also overdamped
for damping in (0.02, 0.3, 3.0):
    def chi_test(x):
        return oscillator(x, 2.0, 1.3, damping)
    moment = 2 / np.pi * integrate(lambda x: x * chi_test(x).imag,
                                   band_edges(1.3), True)
    assert abs(static_part(chi_test, band_edges(1.3), True) - 2.0) < 1e-6
    assert abs(moment - 2.0 * 1.3**2) < 1e-6

# --- Conductor: the plain integral diverges, the subtracted one holds
plasma, scattering = 1.5, 0.8
dc_term = plasma**2 / scattering          # conductivity / vacuum permittivity


def drude(x):
    return -plasma**2 / (x * (x + 1j * scattering))


drude_static = drude(1e-5).real
subtracted = static_part(lambda x: drude(x) - 1j * dc_term / x,
                         [1e-4, 1e-2, 0.1, 1, 10], True)
# the part below 1e-4 is left out and is about 3e-4
assert abs(subtracted - drude_static) < 1e-3
for lowest in (1e-3, 5e-4):
    plain = static_part(drude, [lowest, 1e-2, 0.1, 1, 10], True)
    excess = 2 / np.pi * dc_term / lowest
    # the part below the lower limit is at most about 3e-3
    assert abs(plain - drude_static - excess) < 1e-2

# --- LiF model: rough typical inputs
phonon, phonon_damping = 0.038, 0.002                 # eV
electronic, electronic_damping = 17.0, 2.0            # eV
electronic_strength = 0.9
born_charge, lattice_constant = 1.05, 0.403           # e, nm
mass_li, mass_f = 6.94, 18.998                        # u
band_gap, window, lowest_energy = 13.0, 1.0, 0.005    # eV
field = 1.0                                           # MV/cm

reduced_mass = mass_li * mass_f / (mass_li + mass_f) * const.atomic_mass
cell_volume = (lattice_constant * 1e-9)**3 / 4
omega = phonon * const.e / const.hbar
lattice_strength = (born_charge * const.e)**2 / (
    const.epsilon_0 * cell_volume * reduced_mass * omega**2)


def chi_lattice(x):
    return oscillator(x, lattice_strength, phonon, phonon_damping)


def chi_electronic(x):
    return oscillator(x, electronic_strength, electronic,
                      electronic_damping)


def chi_total(x):
    return chi_lattice(x) + chi_electronic(x)


lattice_part = static_part(chi_lattice, band_edges(phonon), True)
electronic_part = static_part(chi_electronic, band_edges(electronic), True)
all_edges = band_edges(phonon) + [window] + band_edges(electronic)[1:]
eps_static = 1 + static_part(chi_total, all_edges, True)
assert abs(eps_static - (1 + chi_total(0.0).real)) < 1e-6

# Constant field on the ion pair: the final polarization gives the lattice
# part without any use of absorption. Time in 1/omega, displacement in pm.
field_si = field * 1e8
push = born_charge * const.e * field_si / (reduced_mass * omega**2) * 1e12
friction = phonon_damping / phonon
motion = solve_ivp(lambda t, y: [y[1], push - friction * y[1] - y[0]],
                   (0, 800), [0.0, 0.0], method="DOP853",
                   rtol=1e-9, atol=1e-11)
displacement = motion.y[0, -1]            # pm
polarization = born_charge * const.e * displacement * 1e-12 / cell_volume
lattice_from_motion = polarization / (const.epsilon_0 * field_si)
assert abs(lattice_from_motion / lattice_part - 1) < 1e-5

# Infrared part below the transparent window
infrared_part = static_part(chi_total, band_edges(phonon) + [window])
eps_window = 1 + chi_total(window).real
# corrections of order (phonon/window)^2 and (window/electronic)^2 remain
assert abs(infrared_part - (eps_static - eps_window)) < 0.02

# Absorption strength (first moment) of each band
moment_lattice = 2 / np.pi * integrate(
    lambda x: x * chi_lattice(x).imag, band_edges(phonon), True)
moment_electronic = 2 / np.pi * integrate(
    lambda x: x * chi_electronic(x).imag, band_edges(electronic), True)
assert abs(moment_lattice / (lattice_part * phonon**2) - 1) < 1e-6
assert abs(moment_electronic / (electronic_part * electronic**2) - 1) < 1e-6

# Part lost below the spectrometer limit
lost = static_part(chi_total, [0, lowest_energy])
lost_estimate = (2 / np.pi * lattice_strength * phonon_damping
                 * lowest_energy / phonon**2)
# the estimate drops terms of relative order (lowest_energy/phonon)^2
assert abs(lost / lost_estimate - 1) < 0.03

# --- Sizes of neglected effects
warming, expansion, grueneisen = 100.0, 1e-4, 2.0     # K, 1/K, none
volume_ratio = 1 + expansion * warming
hot_phonon = phonon * volume_ratio**(-grueneisen)
hot_strength = (lattice_strength * phonon**2 / volume_ratio
                / hot_phonon**2)
hot_part = static_part(
    lambda x: oscillator(x, hot_strength, hot_phonon, phonon_damping),
    band_edges(hot_phonon), True)
warming_change = hot_part - lattice_part
assert abs(hot_part / lattice_part
           - volume_ratio**(2 * grueneisen - 1)) < 1e-6

side_energy, side_damping, side_strength = 0.062, 0.011, 0.1
side_part = static_part(
    lambda x: oscillator(x, side_strength, side_energy, side_damping),
    band_edges(side_energy), True)

gap_tail = static_part(chi_electronic, [0, 5, 10, band_gap])

resistivity = 1e13                                    # ohm cm
conductivity = 1 / (resistivity * 1e-2)               # S/m


def leakage_excess(frequency_hz):
    return (2 / np.pi * conductivity
            / (const.epsilon_0 * 2 * np.pi * frequency_hz))


repulsion_range = 0.03                                # nm
stretch = displacement * 1e-3 / repulsion_range
stiffening = np.sinh(stretch) / stretch - 1
assert abs(stiffening / (stretch**2 / 6) - 1) < 1e-3

# --- Output
print("GENERAL TESTS (dimensionless)")
print(f"causal kernel, spectral integral: {causal_spectral:.4f}")
print(f"causal kernel, static response: {causal_static:.4f}")
print(f"advanced kernel, spectral integral: {advanced_spectral:.4f}")
print(f"advanced kernel, static response: {advanced_static:.4f}")
print(f"Drude plasma frequency: {plasma:.1f}")
print(f"Drude scattering rate: {scattering:.1f}")
print(f"Drude static Re(eps)-1: {drude_static:.3f}")
print(f"Drude subtracted integral: {subtracted:.3f}")
print("LiF MODEL, ROUGH INPUTS")
print(f"phonon energy: {phonon * 1e3:.0f} meV")
print(f"phonon damping: {phonon_damping * 1e3:.0f} meV")
print(f"electronic resonance: {electronic:.0f} eV")
print(f"electronic damping: {electronic_damping:.0f} eV")
print(f"electronic strength: {electronic_strength:.1f}")
print(f"Born charge: {born_charge:.2f} e")
print(f"lattice constant: {lattice_constant:.3f} nm")
print(f"masses Li, F: {mass_li:.2f}, {mass_f:.3f} u")
print("LiF MODEL, RESULTS")
print(f"reduced mass: {reduced_mass / const.atomic_mass:.3f} u")
print(f"volume per ion pair: {cell_volume * 1e27:.5f} nm^3")
print(f"lattice strength from Born charge: {lattice_strength:.3f}")
print(f"lattice part from absorption: {lattice_part:.3f}")
print(f"lattice part from constant field: {lattice_from_motion:.3f}")
print(f"electronic part from absorption: {electronic_part:.3f}")
print(f"static permittivity: {eps_static:.3f}")
print(f"window energy: {window:.1f} eV")
print(f"Re(eps) in window: {eps_window:.3f}")
print(f"integral below window: {infrared_part:.3f}")
print(f"first moment, lattice: {moment_lattice:.5f} eV^2")
print(f"first moment, electronic: {moment_electronic:.1f} eV^2")
print(f"moment ratio el./latt.: {moment_electronic / moment_lattice:.3g}")
print(f"spectrometer lower limit: {lowest_energy * 1e3:.0f} meV")
print(f"part lost below limit: {lost:.4f}")
print(f"estimate of lost part: {lost_estimate:.4f}")
print("NEGLECTED EFFECTS, ROUGH SIZES")
print(f"warming: {warming:.0f} K")
print(f"volume expansion: {expansion:.1e} 1/K")
print(f"Grueneisen parameter: {grueneisen:.0f}")
print(f"change of eps(0) on warming: {warming_change:+.3f}")
print(f"side band energy: {side_energy * 1e3:.0f} meV")
print(f"side band addition to eps(0): {side_part:.3f}")
print(f"band gap: {band_gap:.0f} eV")
print(f"electronic part from inside gap: {gap_tail:.3f}")
print(f"resistivity: {resistivity:.0e} ohm cm")
print(f"leakage excess, from 1 kHz up: {leakage_excess(1e3):.1e}")
print(f"leakage excess, from 1 Hz up: {leakage_excess(1.0):.3f}")
print(f"field: {field:.0f} MV/cm")
print(f"ion pair displacement: {displacement:.3f} pm")
print(f"repulsion range: {repulsion_range * 1e3:.0f} pm")
print(f"relative rise of repulsive stiffness: {stiffening:.1e}")
print("all assertions hold")
```

It prints:

```
GENERAL TESTS (dimensionless)
causal kernel, spectral integral: 0.5000
causal kernel, static response: 0.5000
advanced kernel, spectral integral: 0.2788
advanced kernel, static response: 0.5000
Drude plasma frequency: 1.5
Drude scattering rate: 0.8
Drude static Re(eps)-1: -3.516
Drude subtracted integral: -3.515
LiF MODEL, ROUGH INPUTS
phonon energy: 38 meV
phonon damping: 2 meV
electronic resonance: 17 eV
electronic damping: 2 eV
electronic strength: 0.9
Born charge: 1.05 e
lattice constant: 0.403 nm
masses Li, F: 6.94, 18.998 u
LiF MODEL, RESULTS
reduced mass: 5.083 u
volume per ion pair: 0.01636 nm^3
lattice strength from Born charge: 6.944
lattice part from absorption: 6.944
lattice part from constant field: 6.944
electronic part from absorption: 0.900
static permittivity: 8.844
window energy: 1.0 eV
Re(eps) in window: 1.893
integral below window: 6.947
first moment, lattice: 0.01003 eV^2
first moment, electronic: 260.1 eV^2
moment ratio el./latt.: 2.59e+04
spectrometer lower limit: 5 meV
part lost below limit: 0.0310
estimate of lost part: 0.0306
NEGLECTED EFFECTS, ROUGH SIZES
warming: 100 K
volume expansion: 1.0e-04 1/K
Grueneisen parameter: 2
change of eps(0) on warming: +0.210
side band energy: 62 meV
side band addition to eps(0): 0.100
band gap: 13 eV
electronic part from inside gap: 0.095
resistivity: 1e+13 ohm cm
leakage excess, from 1 kHz up: 1.1e-04
leakage excess, from 1 Hz up: 0.114
field: 1 MV/cm
ion pair displacement: 0.598 pm
repulsion range: 30 pm
relative rise of repulsive stiffness: 6.6e-05
all assertions hold
```
